# The width at which a polar quantum well emits at its bulk gap: test program

```python
"""Width at which a polar quantum well emits at the bulk gap (no exciton).

Result under test: E_transition - E_gap = E_e + E_h - e F L vanishes at
    L* = a1 (hbar^2 / 2 e F)^(1/3) (m_e^(-1/3) + m_h^(-1/3)),
with E_e, E_h the triangular-well ground energies of electron and hole,
F the field, L the well width, and -a1 the first zero of the Airy function Ai.
Energies are in eV, lengths in nm, forces e F in eV/nm, masses in units of
the free-electron mass. A band step is the barrier height at an interface.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, airy

KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
M_E, M_H = 0.2, 1.5
FIELD_MV_CM = 1.0
FORCE = FIELD_MV_CM * 0.1          # 1 MV/cm = 0.1 V/nm
GAP = 3.4                          # rough, GaN
EPS_R = 9.5                        # rough, GaN
STEPS = (0.30, 0.12)               # rough, electron and hole
BREAKDOWN = 3.0                    # rough, MV/cm
MONOLAYER = 0.26                   # rough, nm
TEMPERATURE = 300.0                # K
COULOMB = const.e / (4 * np.pi * const.epsilon_0 * EPS_R) * 1e9  # eV nm
A1, A2 = -ai_zeros(2)[0]
SLOPE1 = airy(-A1)[1]
HARD = (None, None)


def scales(mass, force=FORCE):
    """Airy length and Airy energy."""
    length = (KINETIC / (mass * force)) ** (1 / 3)
    return length, force * length


def level(width, mass, force=FORCE, step=None, cells=200, state=0):
    """Finite-difference level; z runs from the particle's own interface.

    step=None means hard walls; otherwise flat barriers of that height.
    Returns energy, probability at each node, and node positions.
    """
    h = width / cells
    if step is None:
        index = np.arange(1, cells)
        potential = force * h * index
    else:
        pad = int(np.ceil(8.0 / h))
        index = np.arange(-pad, cells + pad + 1)
        potential = force * h * np.clip(index, 0, cells)
        potential = potential + step * ((index < 0) | (index > cells))
        # a node on a jump takes the mean of the two sides
        potential = potential + 0.5 * step * ((index == 0) | (index == cells))
    hop = KINETIC / (mass * h**2)
    energy, vector = eigh_tridiagonal(
        potential + 2 * hop, -hop * np.ones(len(index) - 1),
        select="i", select_range=(state, state))
    return energy[0], vector[:, 0] ** 2, index * h


def coulomb_mean(distance, radius):
    """Mean of 1/r for in-plane amplitude exp(-rho/radius), z gap given."""
    t, weight = LAGUERRE
    d = np.atleast_1d(distance)[:, None]
    return (weight * t / np.sqrt((radius * t / 2) ** 2 + d**2)).sum(axis=1)


LAGUERRE = np.polynomial.laguerre.laggauss(50)


def binding(distance, probability, hole_mass=M_H):
    """Variational exciton binding for a given spread of z separations."""
    reduced = M_E * hole_mass / (M_E + hole_mass)

    def energy(radius):
        attraction = COULOMB * (probability @ coulomb_mean(distance, radius))
        return KINETIC / (reduced * radius**2) - attraction

    best = minimize_scalar(energy, bounds=(0.5, 30), method="bounded",
                           options={"xatol": 1e-5})
    return -best.fun


def separation(p_electron, p_hole, h):
    """Distribution of |z_e - z_h|; the hole array is mirrored here."""
    probability = np.correlate(p_electron, p_hole[::-1], "full")
    n = len(p_electron)
    return np.abs(np.arange(-(n - 1), n)) * h, probability


def offset_from_gap(width, steps=HARD, exciton=False, force=FORCE, cells=200):
    """Transition energy minus bulk gap, from diagonalization."""
    e_el, p_el, z = level(width, M_E, force, steps[0], cells)
    e_ho, p_ho, _ = level(width, M_H, force, steps[1], cells)
    result = e_el + e_ho - force * width
    if exciton:
        result -= binding(*separation(p_el, p_ho, z[1] - z[0]))
    return result


def crossing(low=1.5, high=6.0, **options):
    return brentq(lambda w: offset_from_gap(w, **options), low, high,
                  xtol=1e-6)


def airy_hard_level(width, mass):
    """Ground energy between two hard walls from the Airy condition."""
    length, unit = scales(mass)
    w = width / length

    def condition(x):
        near, far = airy(-x), airy(w - x)
        return near[0] * far[2] - far[0] * near[2]

    return unit * brentq(condition, A1, min(w / 2 + (np.pi / w)**2, 3.5))


def wall_shift(width, mass):
    """First-order rise of the triangular level due to the far wall."""
    length, unit = scales(mass)
    far = airy(width / length - A1)
    return unit * far[0] / (np.pi * SLOPE1**2 * far[2])


def airy_step_level(mass, step):
    """Triangular level when the near wall has finite height."""
    unit = scales(mass)[1]
    u = step / unit

    def condition(x):
        value = airy(-x)
        return value[1] - value[0] * np.sqrt(max(u - x, 0.0))

    return unit * brentq(condition, 1.0, min(A1, u))


# Triangular-well formula and crossing width
len_e, unit_e = scales(M_E)
len_h, unit_h = scales(M_H)
E_e, E_h = A1 * unit_e, A1 * unit_h
force_newton = FORCE * const.e * 1e9
L_star = (A1 * (const.hbar**2 / (2 * const.m_e * force_newton)) ** (1 / 3)
          * (M_E ** (-1 / 3) + M_H ** (-1 / 3)) * 1e9)

# Wide box: the far wall no longer matters, so this is the triangular well
numeric_sum = 0.0
mean_depths = []
for mass, energy in ((M_E, E_e), (M_H, E_h)):
    found, prob, z = level(12.0, mass, cells=1200)
    assert abs(found / energy - 1) < 1e-4
    turning = found / FORCE
    assert abs(prob @ z / (2 * turning / 3) - 1) < 1e-3
    assert abs(prob @ z**2 / (8 * turning**2 / 15) - 1) < 1e-3
    kinetic_square = prob @ (found - FORCE * z) ** 2
    assert abs(kinetic_square / (found**2 / 5) - 1) < 2e-3
    mean_depths.append(prob @ z)
    numeric_sum += found
assert abs(numeric_sum / FORCE - L_star) < 1e-3
assert abs(L_star - 4.4) < 0.05
mean_gap = L_star - sum(mean_depths)
assert abs(mean_gap / (L_star / 3) - 1) < 2e-3
hole_spacing = (A2 - A1) * unit_h
hole_excited = level(12.0, M_H, cells=1200, state=1)[0]
assert abs((hole_excited - E_h) / hole_spacing - 1) < 1e-3

# Two hard walls: diagonalization against the Airy condition
L_hard = crossing(low=3.0)
L_hard_airy = brentq(lambda w: airy_hard_level(w, M_E)
                     + airy_hard_level(w, M_H) - FORCE * w, 3.0, 6.0)
assert abs(L_hard - L_hard_airy) < 1e-3
assert L_hard > L_star
wide_rise = airy_hard_level(6.0, M_E) - E_e
assert abs(wall_shift(6.0, M_E) / wide_rise - 1) < 0.02
rise_e = airy_hard_level(L_star, M_E) - E_e
rise_h = airy_hard_level(L_star, M_H) - E_h
# first order only: the next order is about a tenth at this width
assert abs(wall_shift(L_star, M_E) / rise_e - 1) < 0.2
widths = np.array([3.0, 4.0, 5.0, 6.0])
hard_offsets = np.array([offset_from_gap(w) for w in widths])
assert np.all(np.diff(hard_offsets) < 0)
assert hard_offsets[0] > 0 > hard_offsets[-1]
L_strong = crossing(low=1.0, high=4.0, force=8 * FORCE)
assert abs(L_hard / L_strong - 2) < 1e-3

# Finite barriers: solver checked with and without field
flat = level(4.0, M_E, force=0.0, step=STEPS[0])[0]
k_max = np.sqrt(STEPS[0] * M_E / KINETIC)
k_flat = brentq(lambda k: k * np.sin(2 * k)
                - np.sqrt(max(k_max**2 - k**2, 0.0)) * np.cos(2 * k),
                1e-6, min(k_max, np.pi / 4))
assert abs(flat / (KINETIC * k_flat**2 / M_E) - 1) < 1e-3
step_levels = []
for mass, step in zip((M_E, M_H), STEPS):
    expected = airy_step_level(mass, step)
    found = level(12.0, mass, step=step, cells=1200)[0]
    assert abs(found / expected - 1) < 1e-3
    step_levels.append(expected)
L_finite = crossing(steps=STEPS)
assert abs(L_finite - crossing(steps=STEPS, cells=400)) < 2e-3
triple = tuple(3 * s for s in STEPS)
tenfold = tuple(10 * s for s in STEPS)
L_triple, L_tenfold = crossing(steps=triple), crossing(steps=tenfold)
assert L_finite < L_triple < L_tenfold < L_hard
finite_e = level(L_finite, M_E, step=STEPS[0])[0]
finite_h = level(L_finite, M_H, step=STEPS[1])[0]
assert finite_e < STEPS[0] and finite_h < STEPS[1]

# Exciton: two-dimensional hydrogen limit and direct quadrature
rydberg = const.value("Rydberg constant times hc in eV")
reduced_mass = M_E * M_H / (M_E + M_H)
planar = binding(np.array([0.0]), np.array([1.0]))
assert abs(planar / (4 * rydberg * reduced_mass / EPS_R**2) - 1) < 1e-4
direct = quad(lambda r: 4 / 3.0**2 * r * np.exp(-2 * r / 3.0)
              / np.hypot(r, 1.5), 0, 80, limit=200)[0]
assert abs(coulomb_mean(1.5, 3.0)[0] / direct - 1) < 1e-3
_, p_e, z = level(L_hard, M_E)
_, p_h, _ = level(L_hard, M_H)
spread = separation(p_e, p_h, z[1] - z[0])
bind_hard = binding(*spread)
bind_light = binding(*spread, hole_mass=0.5)
overlap = np.sum(np.sqrt(p_e * p_h[::-1])) ** 2
L_hard_x = crossing(exciton=True)
L_finite_x = crossing(steps=STEPS, exciton=True)
assert 0 < bind_light < bind_hard < planar
assert L_hard_x < L_hard and L_finite_x < L_finite

# Other neglected effects
nonparabolic = -E_e**2 / (5 * GAP)
thermal = const.k * TEMPERATURE / const.e
sheet = 0.1 * EPS_R * const.epsilon_0 * FORCE * 1e9 / const.e  # m^-2
fermi = 2 * np.pi * KINETIC / M_E * sheet * 1e-18
assert FORCE * L_star < GAP


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Electron mass", M_E, "m0", 1)
show("Hole mass", M_H, "m0", 1)
show("Field", FIELD_MV_CM, "MV/cm", 1)
show("Force eF", FORCE, "eV/nm", 1)
show("hbar^2/(2 m0)", KINETIC, "eV nm^2", 5)
show("Airy constant a1", A1, "", 4)
show("Airy length, electron", len_e, "nm")
show("Airy length, hole", len_h, "nm")
show("Airy energy, electron", unit_e, "eV", 4)
show("Airy energy, hole", unit_h, "eV", 4)
show("Triangular energy, electron", E_e, "eV", 4)
show("Triangular energy, hole", E_h, "eV", 4)
show("Sum of triangular energies", E_e + E_h, "eV", 4)
show("Crossing width, triangular", L_star, "nm")
show("Same from diagonalization", numeric_sum / FORCE, "nm")
show("Turning distance, electron", E_e / FORCE, "nm")
show("Turning distance, hole", E_h / FORCE, "nm")
show("Mean e-h separation at crossing", mean_gap, "nm")
show("Far-wall rise, electron", 1e3 * rise_e, "meV", 2)
show("Same, first order", 1e3 * wall_shift(L_star, M_E), "meV", 2)
show("Far-wall rise, hole", 1e3 * rise_h, "meV", 4)
show("Crossing width, two hard walls", L_hard, "nm")
show("Same at 8 MV/cm", L_strong, "nm")
for w, value in zip(widths, hard_offsets):
    show(f"Hard walls, E_tr - E_g at {w:.0f} nm", value, "eV")
show("Band step, electron (rough)", STEPS[0], "eV", 2)
show("Band step, hole (rough)", STEPS[1], "eV", 2)
show("One finite step, electron level", step_levels[0], "eV")
show("One finite step, hole level", step_levels[1], "eV")
show("Crossing width, finite barriers", L_finite, "nm", 2)
show("Crossing width, steps x 3", L_triple, "nm", 2)
show("Crossing width, steps x 10", L_tenfold, "nm", 2)
show("Electron level at finite crossing", finite_e, "eV")
show("Hole level at finite crossing", finite_h, "eV")
show("Relative permittivity (rough)", EPS_R, "", 1)
show("Exciton binding, hard crossing", 1e3 * bind_hard, "meV", 1)
show("Same, in-plane hole mass 0.5 m0", 1e3 * bind_light, "meV", 1)
show("Squared e-h overlap, hard crossing", overlap)
show("Crossing, hard walls + exciton", L_hard_x, "nm", 2)
show("Crossing, finite + exciton", L_finite_x, "nm", 2)
show("Bulk gap (rough)", GAP, "eV", 1)
show("Nonparabolic shift, electron", 1e3 * nonparabolic, "meV", 1)
show("Monolayer (rough)", MONOLAYER, "nm", 2)
show("Monolayer times eF", 1e3 * MONOLAYER * FORCE, "meV", 0)
print(f"Density for 10% screening by ideal interface sheets: {sheet * 1e-4:.2e} cm^-2")
show("Electron Fermi energy at it, T = 0", 1e3 * fermi, "meV", 1)
show("Temperature", TEMPERATURE, "K", 0)
show("Thermal energy kT", 1e3 * thermal, "meV", 1)
show("Hole level spacing, triangular", 1e3 * hole_spacing, "meV", 0)
show("Electron escape depth", 1e3 * (STEPS[0] - finite_e), "meV", 0)
show("Hole escape depth", 1e3 * (STEPS[1] - finite_h), "meV", 0)
show("Field / rough breakdown field", FIELD_MV_CM / BREAKDOWN, "", 2)
show("Potential drop / gap", FORCE * L_star / GAP, "", 2)
print("all assertions hold")
```

Running it gives:

```
Electron mass: 0.2 m0
Hole mass: 1.5 m0
Field: 1.0 MV/cm
Force eF: 0.1 eV/nm
hbar^2/(2 m0): 0.03810 eV nm^2
Airy constant a1: 2.3381
Airy length, electron: 1.240 nm
Airy length, hole: 0.633 nm
Airy energy, electron: 0.1240 eV
Airy energy, hole: 0.0633 eV
Triangular energy, electron: 0.2898 eV
Triangular energy, hole: 0.1481 eV
Sum of triangular energies: 0.4379 eV
Crossing width, triangular: 4.379 nm
Same from diagonalization: 4.379 nm
Turning distance, electron: 2.898 nm
Turning distance, hole: 1.481 nm
Mean e-h separation at crossing: 1.460 nm
Far-wall rise, electron: 6.74 meV
Same, first order: 6.06 meV
Far-wall rise, hole: 0.0000 meV
Crossing width, two hard walls: 4.439 nm
Same at 8 MV/cm: 2.220 nm
Hard walls, E_tr - E_g at 3 nm: 0.202 eV
Hard walls, E_tr - E_g at 4 nm: 0.051 eV
Hard walls, E_tr - E_g at 5 nm: -0.060 eV
Hard walls, E_tr - E_g at 6 nm: -0.162 eV
Band step, electron (rough): 0.30 eV
Band step, hole (rough): 0.12 eV
One finite step, electron level: 0.199 eV
One finite step, hole level: 0.094 eV
Crossing width, finite barriers: 2.97 nm
Crossing width, steps x 3: 3.66 nm
Crossing width, steps x 10: 4.03 nm
Electron level at finite crossing: 0.203 eV
Hole level at finite crossing: 0.094 eV
Relative permittivity (rough): 9.5
Exciton binding, hard crossing: 32.6 meV
Same, in-plane hole mass 0.5 m0: 29.5 meV
Squared e-h overlap, hard crossing: 0.195
Crossing, hard walls + exciton: 4.13 nm
Crossing, finite + exciton: 2.67 nm
Bulk gap (rough): 3.4 eV
Nonparabolic shift, electron: -4.9 meV
Monolayer (rough): 0.26 nm
Monolayer times eF: 26 meV
Density for 10% screening by ideal interface sheets: 5.25e+11 cm^-2
Electron Fermi energy at it, T = 0: 6.3 meV
Temperature: 300 K
Thermal energy kT: 25.9 meV
Hole level spacing, triangular: 111 meV
Electron escape depth: 97 meV
Hole escape depth: 26 meV
Field / rough breakdown field: 0.33
Potential drop / gap: 0.13
all assertions hold
```
